# Oxide thickness on silicon from photoemission intensity ratios at two angles

## The question

A thick silicon crystal carries a flat, uniform layer of SiO₂ of unknown thickness $d$. X-rays eject Si 2p electrons from both materials. Silicon atoms in the oxide bind these electrons more strongly, by roughly 4 eV, so the spectrum shows two separate lines: an oxide line of intensity $I_{\rm ox}$ and a substrate line of intensity $I_{\rm Si}$. The emission angle $\theta$ is measured from the surface normal, and

$$
R=\frac{I_{\rm ox}}{I_{\rm Si}} .
$$

Two reference samples, a very thick oxide and clean silicon, are measured with the same instrument settings. The ratio of their intensities, oxide over silicon, is called $R_\infty$.

Take the following data.

- The effective attenuation length in the oxide is $\lambda=3.5$ nm.
- The reference ratio is $R_\infty=0.90$.
- At $\theta=0^\circ$, $R_0=0.70$.
- At $\theta=60^\circ$, $R_{60}=1.90$.

The value of $\lambda$ is a rough size for excitation by Al Kα radiation. The ratios $R_\infty$, $R_0$ and $R_{60}$ are chosen for this exercise. Lengths are in nanometres, and the main results are also given in bohr.

## Part (a)

*Electrons travel in straight lines, and in each short path $ds$ a fraction $ds/\lambda$ of them is lost from the line. Find the fraction that reaches the surface from depth $z$ in the oxide when the emission angle is $\theta$.*

**Model answer.** Let $I(s)$ be the number of electrons still in the line after a path $s$. The stated loss gives

$$
dI=-I\,\frac{ds}{\lambda},
\qquad\text{so}\qquad
\frac{dI}{I}=-\frac{ds}{\lambda}.
$$

Integrating from $0$ to $s$ gives $\ln[I(s)/I(0)]=-s/\lambda$, and therefore $I(s)=I(0)\,e^{-s/\lambda}$.

The path makes an angle $\theta$ with the normal, so its projection on the normal is $s\cos\theta=z$. Hence $s=z/\cos\theta$, and the surviving fraction is

$$
T(z)=\exp\!\left(-\frac{z}{\lambda\cos\theta}\right).
$$

The depth scale of the measurement is thus $\lambda\cos\theta$. Tilting the detection direction away from the normal makes the measurement more sensitive to the surface.

A lost electron need not have stopped. An electron that gives up energy to the solid may still emerge, but it then contributes to the background or to a loss feature instead of the line being counted.

## Part (b)

*Find $I_{\rm ox}$ and $I_{\rm Si}$ for the covered sample. Let $s_{\rm ox}$ and $s_{\rm Si}$ be the numbers of line electrons produced per unit volume, under the same illumination, and let $\lambda_{\rm Si}$ be the attenuation length in silicon.*

**Model answer.** Each source strength $s$ is proportional to three quantities: the number of silicon atoms per volume, the Si 2p photoemission cross section per atom, and the fraction of emission events that place the electron in the counted line.

Let $C(\theta)$ collect the factors common to both lines: illuminated area, solid angle, detector efficiency and the angular distribution of the emission. Treating $C$ as common is reasonable because both lines come from the same subshell, at nearly the same kinetic energy and in the same geometry. It also assumes that diffraction of the photoelectrons by the crystal can be ignored. The X-rays are taken to be negligibly weakened over the few nanometres from which electrons escape, so $s$ does not depend on depth within either material.

For the oxide, add the contributions from all depths between $0$ and $d$:

$$
\begin{aligned}
I_{\rm ox}
&=C s_{\rm ox}\int_0^d e^{-z/(\lambda\cos\theta)}\,dz\\
&=C s_{\rm ox}\Big[-\lambda\cos\theta\,e^{-z/(\lambda\cos\theta)}\Big]_0^d\\
&=C s_{\rm ox}\lambda\cos\theta\,\left(1-e^{-a}\right),
\qquad a=\frac{d}{\lambda\cos\theta}.
\end{aligned}
$$

For the substrate, let $y$ be the depth below the interface. The electron first crosses silicon, with survival factor $e^{-y/(\lambda_{\rm Si}\cos\theta)}$, and then the whole oxide. The two lines differ little in kinetic energy, so the same $\lambda$ is used for both in the oxide, and the second factor is $e^{-a}$. Part (f) examines this approximation. Since the substrate is thick, the integral may run to infinity:

$$
I_{\rm Si}
=C s_{\rm Si}e^{-a}\int_0^\infty e^{-y/(\lambda_{\rm Si}\cos\theta)}\,dy
=C s_{\rm Si}\lambda_{\rm Si}\cos\theta\,e^{-a}.
$$

As $d$ grows, the oxide signal saturates while the substrate signal falls exponentially.

## Part (c)

*Express $R_\infty$ in terms of the material quantities. Then derive $d$ from $R$, and examine the limits of a thin and a thick oxide.*

**Model answer.** For a very thick oxide, $e^{-a}\to0$ and the intensity becomes $C s_{\rm ox}\lambda\cos\theta$. For clean silicon, $d=0$ and the intensity is $C s_{\rm Si}\lambda_{\rm Si}\cos\theta$. Dividing the first by the second removes both $C$ and $\cos\theta$:

$$
R_\infty=\frac{s_{\rm ox}\lambda}{s_{\rm Si}\lambda_{\rm Si}}.
$$

In this model $R_\infty$ does not depend on the emission angle. An equal cross section per atom in the two materials would cancel here, but the atomic densities, attenuation lengths and counted fractions would remain. Measuring the two references avoids having to know these separately.

For the covered sample, the results of part (b) give

$$
R=\frac{s_{\rm ox}\lambda\,(1-e^{-a})}{s_{\rm Si}\lambda_{\rm Si}\,e^{-a}}
=R_\infty\,\frac{1-e^{-a}}{e^{-a}}
=R_\infty\left(e^{a}-1\right).
$$

The last step multiplies numerator and denominator by $e^a$. Dividing by $R_\infty$ and adding one gives $e^a=1+R/R_\infty$. Taking the logarithm and inserting $a=d/(\lambda\cos\theta)$ yields

$$
\boxed{\,d=\lambda\cos\theta\,\ln\!\left(1+\frac{R}{R_\infty}\right)\,}
$$

The fraction of substrate electrons transmitted by the oxide follows from the same equation:

$$
e^{-a}=\frac{1}{1+R/R_\infty}.
$$

If $R\ll R_\infty$, then $\ln(1+R/R_\infty)\approx R/R_\infty$ and $d\approx\lambda\cos\theta\,R/R_\infty$. The oxide is then so thin that its own electrons are hardly attenuated, and its signal is proportional to its thickness.

If $R\gg R_\infty$, the one inside the logarithm is negligible and $d\approx\lambda\cos\theta\ln(R/R_\infty)$. The thickness is then read from the exponential weakening of the substrate line. In practice this limit ends when that line can no longer be separated from noise and background.

## Part (d)

*Calculate the oxide thickness from the measurement at each angle.*

**Model answer.** At $0^\circ$, $\cos\theta=1$ and $R_0/R_\infty=0.70/0.90=0.7778$. Therefore

$$
d_0=(3.5\ {\rm nm})\ln(1.7778)
=(3.5\ {\rm nm})(0.5754)
=2.01\ {\rm nm}=38.1\ \text{bohr}.
$$

At $60^\circ$, $\cos\theta=0.5$ and $R_{60}/R_\infty=1.90/0.90=2.1111$. Therefore

$$
d_{60}=(1.75\ {\rm nm})\ln(3.1111)
=(1.75\ {\rm nm})(1.1350)
=1.99\ {\rm nm}=37.5\ \text{bohr}.
$$

Both angles give 2.0 nm to the precision that the inputs deserve. The third figure is kept to allow a comparison between the angles; before rounding, the results differ by 0.028 nm. The common factor $\lambda$ sets the absolute scale, so an error of a given percentage in $\lambda$ produces the same percentage error in both thicknesses.

The oxide transmits a fraction 0.563 of the substrate electrons at $0^\circ$ and 0.321 at $60^\circ$. The intensity ratio rises with angle because the path through the same oxide is longer. Without the factor $\cos\theta$, the data at $60^\circ$ would give 3.97 nm. That is the slanted path $d/\cos\theta$ through the layer, not its thickness.

The numerical check finds the same two thicknesses by integrating the gain and loss of electrons layer by layer, without using the exponential solution.

## Part (e)

*Suppose that $R_\infty$ is unknown but is the same at both angles. Find $d$ and $R_\infty$ from $R_0$, $R_{60}$ and $\lambda$. Compare the result with part (d).*

**Model answer.** Define $x=e^{d/\lambda}$. At $0^\circ$, $a=d/\lambda$, so $e^a=x$. At $60^\circ$ the cosine is one half, so $a=2d/\lambda$ and $e^a=x^2$. Part (c) then gives

$$
R_0=R_\infty(x-1),
\qquad
R_{60}=R_\infty(x^2-1).
$$

Dividing removes $R_\infty$. Since $x^2-1=(x-1)(x+1)$, and $x\neq1$ for a film of non-zero thickness,

$$
\frac{R_{60}}{R_0}=x+1.
$$

Therefore

$$
d=\lambda\ln\!\left(\frac{R_{60}}{R_0}-1\right),
\qquad
R_\infty=\frac{R_0}{x-1}.
$$

A positive thickness requires $x>1$, and hence $R_{60}/R_0>2$. Data that violate this condition cannot be described by this model with a positive $d$.

Here $R_{60}/R_0=1.90/0.70=2.7143$, so $x=1.7143$. The results are

$$
d=(3.5\ {\rm nm})\ln(1.7143)=1.89\ {\rm nm},
\qquad
R_\infty=\frac{0.70}{0.7143}=0.98.
$$

The thickness is about 0.11 nm below the mean of 2.00 nm from part (d), and $R_\infty$ is about 9% above the reference value of 0.90. The close agreement between the two angles in part (d) therefore did not fix $R_\infty$ closely. Part (f) shows why.

## Part (f)

*Find how errors in $R_\infty$ and $R_{60}$ affect the thickness. Then estimate the error made by using one attenuation length for both lines, and state when the model becomes unreliable.*

**Model answer.**

*Error in the reference ratio.* Differentiate the result of part (c) with respect to $R_\infty$:

$$
\frac{\partial d}{\partial R_\infty}
=\lambda\cos\theta\,
\frac{1}{1+R/R_\infty}\left(-\frac{R}{R_\infty^2}\right)
=-\frac{\lambda\cos\theta}{R_\infty}\,\frac{R}{R+R_\infty}.
$$

Because $R/(R+R_\infty)=1-e^{-a}$, a small error $\delta R_\infty$ causes

$$
\delta d\approx-\lambda\cos\theta\,(1-e^{-a})\,\frac{\delta R_\infty}{R_\infty}.
$$

A larger $R_\infty$ lowers the thickness found at either angle. Recalculating with $R_\infty$ increased by 10% changes the results by $-0.142$ nm at $0^\circ$ and $-0.111$ nm at $60^\circ$. The two thicknesses move together, and their difference changes by only about 0.03 nm. This is enough to remove the original difference of 0.028 nm, which is why the two-angle solution lies at an $R_\infty$ nearly 10% higher.

*Error in the ratio at $60^\circ$.* If $R_\infty$ is known, the same differentiation with respect to $R$ gives

$$
\delta d\approx\lambda\cos60^\circ\,(1-e^{-a})\,\frac{\delta R_{60}}{R_{60}}
=\frac{\lambda}{2}\,\frac{x^2-1}{x^2}\,\frac{\delta R_{60}}{R_{60}},
$$

since $e^{-a}=1/x^2$ at this angle. For the two-angle formula, write $r=R_{60}/R_0=x+1$ and hold $R_0$ fixed. Then $\delta r/r=\delta R_{60}/R_{60}$, and

$$
\delta d\approx\lambda\,\frac{\delta r}{r-1}
=\lambda\,\frac{r}{r-1}\,\frac{\delta r}{r}
=\lambda\,\frac{x+1}{x}\,\frac{\delta R_{60}}{R_{60}}.
$$

The second error divided by the first is

$$
\frac{(x+1)/x}{(x^2-1)/(2x^2)}=\frac{2x}{x-1}.
$$

This factor exceeds two and grows without limit as the film becomes thin and $x\to1$. For the present data, raising $R_{60}$ by 1% shifts the single-angle thickness by 0.012 nm and the two-angle thickness by 0.055 nm. Eliminating $R_\infty$ saves a calibration but makes the thickness more sensitive to an error in $R_{60}$ alone. An equal percentage error in $R_0$ and $R_{60}$ cancels, because only their quotient enters the two-angle formula.

*One attenuation length for two lines.* The substrate electrons are faster by roughly 4 eV at a kinetic energy of roughly 1400 eV. Suppose that the attenuation length is proportional to kinetic energy. In the oxide, the substrate line then has the attenuation length $\lambda(1+\epsilon)$, with $\epsilon=4/1400$. Its transmission is $e^{-a/(1+\epsilon)}\approx e^{-a}(1+a\epsilon)$ to first order in $\epsilon$. The measured $R$ is therefore too small by the relative amount $a\epsilon$. Using the error formula for $R$ and $\lambda\cos\theta\,a=d$,

$$
\delta d\approx-\lambda\cos\theta\,(1-e^{-a})\,a\epsilon
=-\epsilon\,d\,(1-e^{-a}).
$$

For a true thickness of 2.0 nm at $60^\circ$, the numerical calculation gives an error of $-0.004$ nm relative to that true value. This is negligible beside the effect of a 10% error in $R_\infty$.

*Conditions of use.* The derivation needs a flat, uniform film and a sharp interface. On a rough surface, the local emission angle varies from place to place, so one value of $\cos\theta$ no longer describes all paths. Partly oxidized silicon at the interface adds intensity that belongs to neither of the two lines assumed here. Elastic scattering bends the electron paths, and a single constant $\lambda$ can represent this only while the same value serves at all the angles used. Towards grazing emission $\cos\theta\to0$, the straight path through the film becomes very long, and bent paths can no longer be assumed unimportant. Diffraction in the crystalline substrate can also change $I_{\rm Si}$ with direction, which would make $R_\infty$ depend on angle and invalidate the elimination in part (e).

## Table of computed values

```
Oxide attenuation length: 3.5 nm
Reference ratio R_inf: 0.90 (dimensionless)
Largest thickness error in transport tests: 1.9e-11 nm
Angle: 0 degrees
  cosine: 1.000
  intensity ratio R: 0.70
  R/R_inf: 0.7778
  logarithm ln(1+R/R_inf): 0.5754
  length times cosine: 3.500 nm
  substrate transmission: 0.5625
  thickness: 2.014 nm = 38.05 bohr
  thickness from root search: 2.014 nm
Angle: 60 degrees
  cosine: 0.500
  intensity ratio R: 1.90
  R/R_inf: 2.1111
  logarithm ln(1+R/R_inf): 1.1350
  length times cosine: 1.750 nm
  substrate transmission: 0.3214
  thickness: 1.986 nm = 37.53 bohr
  thickness from root search: 1.986 nm
Difference, 0 minus 60 degrees: 0.028 nm
Mean of the two thicknesses: 2.000 nm
False 60-degree value without cosine: 3.972 nm
Ratio R60/R0: 2.7143
Two-angle value of x=exp(d/L): 1.7143
Two-angle thickness: 1.886 nm
Two-angle R_inf: 0.980
Shift at 0 degrees for R_inf +10%: -0.142 nm
Shift at 60 degrees for R_inf +10%: -0.111 nm
Single-angle shift for R60 +1%: 0.012 nm
Two-angle shift for R60 +1%: 0.055 nm
Line separation (rough): 4 eV
Kinetic energy (rough): 1400 eV
True thickness in one-length test: 2.0 nm
Error at 60 degrees from using one length: -0.0039 nm
```
